**Residual trap response and the high-low underestimate**

For a uniform interface trap density $D_{it}$, the fraction of trap capacitance still responding is $F=\arctan(x)/x$, with $x=\omega\tau$ and $\tau$ the inverse of capture coefficient times surface electron density. The high-low method, with the oxide removed from the parallel capacitance alone, underestimates $D_{it}$ by $u=F+\Lambda^2C_{it}/(C_{ox}+C_s+FC_{it})$. Here $\Lambda=\ln(1+x^2)/(2x)$, and $C_{it}$, $C_{ox}$ and $C_s$ are the full trap, oxide and semiconductor capacitances per area. The program integrates the rate equation in time for many levels, without the small-signal approximation, and asserts that $F$ and $\Lambda$ follow at $x=1$ and $x=10$. It also puts an explicit network of resistor-capacitor branches through the high-low procedure and asserts the formula for $u$, its limit at large trap density, and the recovery of $F$ by a complex oxide correction. A separate assertion compares $C_s$ with the derivative of a numerically integrated field. At $x=10$ the output gives $F=0.147$ and, for a HfO₂/SiO₂ stack on silicon with rough typical parameters, an underestimate of 15.7 %. The estimates of neglected effects show that a 25 mV rms spread of surface potential raises this to 20.8 %.

## Program and output

```python
"""
Result under test: interface traps of uniform density D_it, exchanging
electrons with the conduction band of an n-type MOS capacitor, respond with
    complex capacitance = C_it * (F - j*L),   x = omega*tau,
    F = arctan(x)/x,   L = ln(1+x^2)/(2x),   C_it = q^2 D_it,
where tau = 1/(capture coefficient * surface electron density).
The high-low method, removing the oxide from the parallel capacitance only,
underestimates D_it by the fraction
    u = F + L^2 C_it / (C_ox + C_s + F C_it).
C_ox: oxide capacitance, C_s: semiconductor capacitance (all per area).
Energies eps are (E - E_F)/kT. Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, h, m0 = const.hbar, const.h, const.m_e


def F(x):
    return np.arctan(x) / x


def L(x):
    return np.log1p(x * x) / (2 * x)


def underestimate(frac, loss, c_it, c_ox, c_s):
    return frac + loss**2 * c_it / (c_ox + c_s + frac * c_it)


def simulate_traps(x, amplitude=0.01, steps=400, periods=25):
    """Integrate df/dt = n(1-f) - e f (time in tau) for many levels.
    The drive is n = exp(amplitude*sin(omega t)). Returns the level energies
    and the in-phase and lagging response of each level."""
    eps = np.linspace(-15, 15, 121)
    emission = np.exp(eps)
    f = 1 / (1 + emission)
    half = np.pi / (x * steps)            # half a time step
    phase = 2 * np.pi * np.arange(steps + 1) / steps
    n = np.exp(amplitude * np.sin(phase))
    for period in range(periods):
        in_phase = np.zeros_like(f)
        lagging = np.zeros_like(f)
        for k in range(steps):
            f = ((f * (1 - half * (n[k] + emission)) + half * (n[k] + n[k+1]))
                 / (1 + half * (n[k+1] + emission)))
            in_phase += f * np.sin(phase[k+1])
            lagging -= f * np.cos(phase[k+1])
    scale = 2 / (steps * amplitude)
    return eps, in_phase * scale, lagging * scale


# ---- kinetics in time against the closed formulas
for x_test in (1.0, 10.0):
    levels, resp_in, resp_lag = simulate_traps(x_test)
    d_eps = levels[1] - levels[0]
    F_sim, L_sim = resp_in.sum() * d_eps, resp_lag.sum() * d_eps
    assert abs(F_sim - F(x_test)) < 2e-4
    assert abs(L_sim - L(x_test)) < 2e-4
x = 10.0
middle = len(levels) // 2
single_sim = resp_in[middle] / 0.25
single = 1 / (1 + x**2 / 4)
assert abs(single_sim - single) < 5e-4
upper_sim = (resp_in[middle+1:].sum() + resp_in[middle] / 2) * d_eps / F_sim
upper = np.arctan(x / 2) / np.arctan(x)
assert abs(upper_sim - upper) < 2e-3      # half-weight endpoint error

# ---- example: HfO2/SiO2 on n-type Si, rough typical parameters
T, freq = 300.0, 1e6
t_hf, k_hf, t_il, k_il, k_si = 6e-9, 20.0, 1e-9, 3.9, 11.7
N_D, D_cm = 1e22, 2e12                    # m^-3 ; cm^-2 eV^-1
sigma, v_th = 1e-19, 2e5                  # m^2 ; m/s
omega = 2 * np.pi * freq
tau = x / omega
n_s = 1 / (sigma * v_th * tau)
bend = np.log(N_D / n_s)                  # band bending in kT
psi = bend * kB * T / q
eot = t_il + t_hf * k_il / k_hf
C_ox = k_il * eps0 / eot
C_it = q * D_cm * 1e4
L_D = np.sqrt(k_si * eps0 * kB * T / (q**2 * N_D))


def reduced_field(u):
    return np.sqrt(2 * quad(lambda s: 1 - np.exp(-s), 0, u)[0])


C_s = (k_si * eps0 / L_D * (1 - np.exp(-bend))
       / np.sqrt(2 * (np.exp(-bend) + bend - 1)))
C_s_num = (k_si * eps0 / L_D
           * (reduced_field(bend + 1e-3) - reduced_field(bend - 1e-3)) / 2e-3)
assert abs(C_s_num / C_s - 1) < 1e-5

# ---- explicit network: one resistor-capacitor branch per trap energy
grid = np.linspace(-40, 40, 1601)
occ = expit(-grid)
weight = occ * expit(grid) * (grid[1] - grid[0])


def terminal(xv, c_it, r_area=0.0):
    """Complex terminal capacitance Y/(j omega) at omega*tau = xv."""
    w = xv / tau
    branch_c = c_it * weight
    branch_r = tau * occ / branch_c
    y_in = 1j * w * C_s + np.sum(1 / (branch_r + 1 / (1j * w * branch_c)))
    return 1 / (1 / y_in + 1 / (1j * w * C_ox) + r_area) / (1j * w)


def strip_oxide(c):
    return C_ox * c / (C_ox - c)


def high_low_error(xv, c_it, r_area=0.0, c_leak=0.0):
    low = terminal(1e-3, c_it, r_area).real + c_leak
    high = terminal(xv, c_it, r_area).real
    return 1 - (strip_oxide(low) - strip_oxide(high)) / c_it


for x_test in (2.0, 10.0, 50.0):
    for factor in (0.05, 1.0, 20.0):
        c_test = factor * C_it
        expected = underestimate(F(x_test), L(x_test), c_test, C_ox, C_s)
        assert abs(high_low_error(x_test, c_test) - expected) < 1e-5
limit = F(x) + L(x)**2 / F(x)
assert abs(high_low_error(x, 1e4 * C_ox) - limit) < 1e-3
full = strip_oxide(terminal(x, C_it))     # complex oxide correction
assert abs((full.real - C_s) / C_it - F(x)) < 1e-6

C_low, C_high = terminal(1e-3, C_it).real, terminal(x, C_it).real
in_low, in_high = strip_oxide(C_low), strip_oxide(C_high)
D_found = (in_low - in_high) / q / 1e4
u = underestimate(F(x), L(x), C_it, C_ox, C_s)
assert abs(1 - D_found / D_cm - u) < 1e-5
x_one = brentq(lambda s: F(s) - 0.01, 10, 1000)

# ---- neglected effects, with assumed rough sizes
spread_mV = 25.0
s = spread_mV * 1e-3 * q / (kB * T)
v = np.linspace(-8 * s, 8 * s, 2001)
gauss = np.exp(-v**2 / (2 * s**2))
gauss /= gauss.sum()
F_fluct = np.sum(gauss * F(x * np.exp(v)))
L_fluct = np.sum(gauss * L(x * np.exp(v)))
u_fluct = underestimate(F_fluct, L_fluct, C_it, C_ox, C_s)
slope_eV = 0.2
tilted = weight * np.exp(grid * kB * T / (q * slope_eV))
F_slope = np.sum(tilted / (1 + (x * occ)**2)) / np.sum(tilted)
T_hot = 350.0
n_hot = N_D * np.exp(-q * psi / (kB * T_hot))
x_hot = omega / (sigma * v_th * np.sqrt(T_hot / T) * n_hot)
J_leak, ramp = 1e-5, 0.1                  # A/m^2 ; V/s
u_leak = high_low_error(x, C_it, c_leak=J_leak / ramp)
R_ser, diameter = 50.0, 100e-6
u_res = high_low_error(x, C_it, r_area=R_ser * np.pi * diameter**2 / 4)
barrier_eV, mass_ox, t_low = 3.5, 0.5, 1.0
kappa = np.sqrt(2 * mass_ox * m0 * barrier_eV * q) / hbar
depth = np.log(t_low / tau) / (2 * kappa)
N_border = 1e18                          # cm^-3 eV^-1
border_share = N_border * depth * 100 / D_cm
N_c = 2 * (2 * np.pi * 1.08 * m0 * kB * T / h**2)**1.5
n_i = 1e16                               # m^-3
Q_semi = k_si * eps0 * kB * T / (q * L_D) * reduced_field(bend)
Q_trap = C_it * 0.56                     # half the gap fully charged
field_ox = (Q_semi + Q_trap) / (k_il * eps0)

uF = 100.0                               # F/m^2 to uF/cm^2
print(f"omega tau: {x:.0f}; arctan: {np.arctan(x):.5f} rad")
print(f"responding fraction F: {F(x):.5f}")
print(f"time-integrated F: {F_sim:.5f}")
print(f"loss factor L: {L(x):.5f}; time-integrated: {L_sim:.5f}")
print(f"L squared: {L(x)**2:.5f}")
print(f"large-x estimate pi/(2x): {np.pi/(2*x):.5f}")
print(f"single level at E_F responds: {single:.5f}")
print(f"share of F from levels above E_F: {100*upper:.1f} %")
print(f"F if tau means E_F relaxation time: {F(2*x):.5f}")
print(f"underestimate, small C_it: {100*F(x):.2f} %")
print(f"underestimate, huge C_it: {100*limit:.1f} %")
print(f"omega tau for F = 1 %: {x_one:.1f}")
print(f"HfO2: {t_hf*1e9:.1f} nm, relative permittivity {k_hf:.0f}")
print(f"SiO2: {t_il*1e9:.1f} nm, relative permittivity {k_il:.1f}")
print(f"Si relative permittivity: {k_si:.1f}; T: {T:.0f} K")
print(f"equivalent oxide thickness: {eot*1e9:.2f} nm")
print(f"doping: {N_D/1e6:.1e} cm^-3; frequency: {freq/1e6:.0f} MHz")
print(f"capture cross-section: {sigma*1e4:.1e} cm^2")
print(f"thermal velocity: {v_th*100:.1e} cm/s")
print(f"tau: {tau*1e6:.3f} us; n_s: {n_s/1e6:.3e} cm^-3")
print(f"band bending: {psi:.4f} V = {bend:.3f} kT/q")
print(f"Debye length: {L_D*1e9:.2f} nm")
print(f"C_ox: {C_ox*uF:.4f} uF/cm^2")
print(f"C_s: {C_s*uF:.4f} uF/cm^2")
print(f"true D_it: {D_cm:.2e} cm^-2 eV^-1")
print(f"C_it: {C_it*uF:.4f} uF/cm^2")
print(f"terminal C low: {C_low*uF:.4f} uF/cm^2")
print(f"terminal C high: {C_high*uF:.4f} uF/cm^2")
print(f"oxide removed, low: {in_low*uF:.4f} uF/cm^2")
print(f"oxide removed, high: {in_high*uF:.4f} uF/cm^2")
print(f"high-low D_it: {D_found:.4e} cm^-2 eV^-1")
print(f"underestimate: {100*u:.2f} %; conductance part: {100*(u-F(x)):.2f} %")
for D_other in (1e11, 1e13):
    u_other = underestimate(F(x), L(x), q * D_other * 1e4, C_ox, C_s)
    print(f"underestimate at {D_other:.0e} cm^-2 eV^-1: {100*u_other:.2f} %")
print(f"fluctuation {spread_mV:.0f} mV rms: F {F_fluct:.4f}, "
      f"underestimate {100*u_fluct:.1f} %")
print(f"D_it rising e-fold per {slope_eV:.1f} eV: F {F_slope:.4f}")
print(f"{T_hot:.0f} K, same bending: omega tau {x_hot:.2f}, F {F(x_hot):.4f}")
print(f"leakage {J_leak/1e4:.0e} A/cm^2, ramp {ramp:.1f} V/s")
print(f"underestimate with leakage added: {100*u_leak:.2f} %")
print(f"series resistance {R_ser:.0f} ohm, gate {diameter*1e6:.0f} um wide")
print(f"underestimate with resistance: {100*u_res:.2f} %")
print(f"oxide barrier {barrier_eV:.1f} eV, mass {mass_ox:.1f} m0")
print(f"tunnelling depth in {t_low:.0f} s: {depth*1e9:.2f} nm")
print(f"oxide trap density: {N_border:.0e} cm^-3 eV^-1")
print(f"oxide traps add to low curve: {100*border_share:.1f} % of D_it")
print(f"degeneracy, doping/N_c: {N_D/N_c:.1e}")
print(f"band-edge cutoff, n_s/N_c: {n_s/N_c:.1e}")
print(f"minority/majority at surface: {(n_i/n_s)**2:.1e}")
print(f"SiO2 field, upper estimate: {field_ox/1e8:.2f} MV/cm")
print("all tests passed")
```

Output:

```
omega tau: 10; arctan: 1.47113 rad
responding fraction F: 0.14711
time-integrated F: 0.14711
loss factor L: 0.23076; time-integrated: 0.23075
L squared: 0.05325
large-x estimate pi/(2x): 0.15708
single level at E_F responds: 0.03846
share of F from levels above E_F: 93.4 %
F if tau means E_F relaxation time: 0.07604
underestimate, small C_it: 14.71 %
underestimate, huge C_it: 50.9 %
omega tau for F = 1 %: 156.4
HfO2: 6.0 nm, relative permittivity 20
SiO2: 1.0 nm, relative permittivity 3.9
Si relative permittivity: 11.7; T: 300 K
equivalent oxide thickness: 2.17 nm
doping: 1.0e+16 cm^-3; frequency: 1 MHz
capture cross-section: 1.0e-15 cm^2
thermal velocity: 2.0e+07 cm/s
tau: 1.592 us; n_s: 3.142e+13 cm^-3
band bending: 0.1490 V = 5.763 kT/q
Debye length: 40.88 nm
C_ox: 1.5913 uF/cm^2
C_s: 0.0818 uF/cm^2
true D_it: 2.00e+12 cm^-2 eV^-1
C_it: 0.3204 uF/cm^2
terminal C low: 0.3211 uF/cm^2
terminal C high: 0.1220 uF/cm^2
oxide removed, low: 0.4022 uF/cm^2
oxide removed, high: 0.1321 uF/cm^2
high-low D_it: 1.6859e+12 cm^-2 eV^-1
underestimate: 15.70 %; conductance part: 0.99 %
underestimate at 1e+11 cm^-2 eV^-1: 14.76 %
underestimate at 1e+13 cm^-2 eV^-1: 19.18 %
fluctuation 25 mV rms: F 0.1979, underestimate 20.8 %
D_it rising e-fold per 0.2 eV: F 0.1970
350 K, same bending: omega tau 4.06, F 0.3271
leakage 1e-09 A/cm^2, ramp 0.1 V/s
underestimate with leakage added: 10.77 %
series resistance 50 ohm, gate 100 um wide
underestimate with resistance: 15.56 %
oxide barrier 3.5 eV, mass 0.5 m0
tunnelling depth in 1 s: 0.98 nm
oxide trap density: 1e+18 cm^-3 eV^-1
oxide traps add to low curve: 4.9 % of D_it
degeneracy, doping/N_c: 3.6e-04
band-edge cutoff, n_s/N_c: 1.1e-06
minority/majority at surface: 1.0e-07
SiO2 field, upper estimate: 0.58 MV/cm
all tests passed
```
